# Hard-Axis Anisotropy and Langer's Escape Rate for a Biaxial Macrospin

**Q.** A memory layer has an easy axis and a much stiffer hard axis. You say the hard axis does nothing to the energy barrier. How can a large energy term not matter?

**A.** Because the magnetization can go round it. Take a single rigid moment with unit direction $\mathbf m$, volume $V$, saturation magnetization $M_s$, and no applied field. Its energy per volume is

$$e=-K_u m_z^2+K_h m_x^2,\qquad K_u,K_h>0 ,$$

so $z$ is easy and $x$ is hard. The wells are at $\pm z$, with $e=-K_u$. Any path between them crosses the equator $m_z=0$, where $e=K_hm_x^2\ge 0$. No path can therefore have a maximum below $e=0$. A path through $\pm y$ in the plane $m_x=0$ has $e=-K_um_z^2$, whose maximum is zero. The barrier is $K_uV$ for every $K_h$, and the saddles are at $\pm y$.

I shall use

$$d=\frac{K_h}{K_u},\qquad \Delta=\frac{K_uV}{k_BT},\qquad \omega_0=\frac{2\gamma K_u}{M_s},$$

with $\gamma>0$ the gyromagnetic ratio.

**Q.** Then the escape rate should not depend on $K_h$ either.

**A.** The Boltzmann factor does not. The factor in front depends on how the moment moves near the saddle and on how wide the saddle and the well are. For the motion I use the Gilbert equation with damping $\alpha$ and effective field $-\nabla e/M_s$:

$$\dot{\mathbf m}-\alpha\,\mathbf m\times\dot{\mathbf m}=\mathbf T,\qquad \mathbf T=\frac{\gamma}{M_s}\,\mathbf m\times\nabla e .$$

Take the cross product with $\mathbf m$. Since $\mathbf m\cdot\dot{\mathbf m}=0$, we have $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, so $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}$. Putting this back gives $(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T$. The double product in the last term is minus the tangential gradient, hence

$$\dot{\mathbf m}=g\left(\mathbf m\times\nabla e-\alpha\nabla_{\!\perp}e\right),\qquad g=\frac{\gamma}{M_s(1+\alpha^2)} .$$

**Q.** Where is the temperature?

**A.** In a random field, taken as white and isotropic, which makes $\mathbf m$ diffuse on the sphere with some constant $D$. The probability density $\rho$ obeys $\partial_t\rho=-\nabla\cdot\mathbf J$ with

$$\mathbf J=g\rho\left(\mathbf m\times\nabla e-\alpha\nabla e\right)-D\nabla\rho ,$$

all gradients now being tangential. The Boltzmann density $\rho_0\propto e^{-Ve/k_BT}$ must be stationary. Its precession current has no divergence: $\mathbf m\times\nabla e$ is a rotated gradient, which is divergence-free on the sphere, and it is perpendicular to $\nabla\rho_0$. The other two terms are $-\alpha g\rho_0\nabla e+D(V/k_BT)\rho_0\nabla e$. They cancel if

$$D=\frac{\alpha g k_BT}{V}=\frac{\alpha\nu}{2\Delta},\qquad \nu\equiv 2gK_u=\frac{\omega_0}{1+\alpha^2}.$$

**Q.** What does the motion at the saddle look like without noise?

**A.** Near $+y$ use the components $x=m_x$ and $z=m_z$. There $e=K_hx^2-K_uz^2$, so $\nabla e=(2K_hx,\,-2K_uz)$ in the directions $(\hat x,\hat z)$. With $\hat y\times\hat x=-\hat z$ and $\hat y\times\hat z=\hat x$,

$$\dot x=\nu(-z-\alpha d\,x),\qquad \dot z=\nu(-d\,x+\alpha z).$$

For motion $\propto e^{\nu\mu t}$ the matrix has trace $\alpha(1-d)$ and determinant $-(1+\alpha^2)d$, so

$$\mu^2-\alpha(1-d)\mu-(1+\alpha^2)d=0 .$$

The product of the roots is negative, so one root is positive. Under the square root stands $\alpha^2(1-d)^2+4(1+\alpha^2)d=\alpha^2(1+d)^2+4d$. The growth rate $\lambda_+=\nu\mu$ is

$$\lambda_+=\frac{\omega_0}{2(1+\alpha^2)}\left[\alpha(1-d)+\sqrt{\alpha^2(1+d)^2+4d}\right].$$

**Q.** The term $\alpha(1-d)$ becomes negative for a strong hard axis. Could more hard-axis anisotropy slow the growth?

**A.** No. Call the square root $R$. The derivative of the bracket with respect to $d$ is $-\alpha+[\alpha^2(1+d)+2]/R$. It is positive if $[\alpha^2(1+d)+2]^2>\alpha^2R^2$, and the difference of the two sides is

$$4\alpha^2(1+d)+4-4\alpha^2d=4(1+\alpha^2)>0 .$$

At $d\to0$ the growth rate is $\alpha\omega_0/(1+\alpha^2)$: damping alone carries the moment downhill. For large $d$, $R\to\alpha(1+d)+2/\alpha$, the bracket tends to $2\alpha+2/\alpha$, and $\lambda_+\to\omega_0/\alpha$. The physical reason for the rise is that a small tilt toward $x$ produces a large torque that turns the moment over the saddle.

**Q.** A deterministic growth rate is not an escape rate. Why should it enter the thermal flux at all?

**A.** Langer's construction shows it. Put $\rho=\rho_0\zeta$, where $\zeta=1$ in the starting well ($z>0$) and $\zeta=0$ in the other. The damping current cancels against $-D\zeta\nabla\rho_0$, as above, leaving

$$\mathbf J=\zeta\rho_0\,g\,\mathbf m\times\nabla e-D\rho_0\nabla\zeta .$$

Set $\nabla\cdot\mathbf J=0$ and divide by $\rho_0$:

$$g\left(\mathbf m\times\nabla e+\alpha\nabla e\right)\cdot\nabla\zeta=D\nabla^2\zeta .$$

The drift has the reversed sign of damping. Near the saddle its components are $\nu(-z+\alpha d\,x)$ and $\nu(-d\,x-\alpha z)$. Try $\zeta=\zeta(u)$ with $u=px+z$. The equation closes if the drift of $u$ is $-\kappa u$, with $\kappa=\nu\mu'$. Comparing coefficients of $z$ and $x$,

$$p=\mu'-\alpha,\qquad p(\mu'+\alpha d)=d .$$

Eliminating $p$ gives $(\mu'-\alpha)(\mu'+\alpha d)=d$, which is the quadratic for $\mu$ found above. A solution that goes from 0 to 1 needs $\mu'>0$, so $\mu'=\mu$ and $\kappa=\lambda_+$. With $N=1+p^2$, the remaining equation is $DN\zeta''=-\lambda_+u\,\zeta'$. Since $\lambda_+/2D=\mu\Delta/\alpha$, its normalized solution has

$$\zeta'(u)=\sqrt{\frac{\mu\Delta}{\pi\alpha N}}\;\exp\!\left(-\frac{\mu\Delta}{\alpha N}u^2\right).$$

**Q.** Now I want the flux, with no factor lost.

**A.** Count what crosses $z=0$ toward negative $z$. There $\rho_0=Ce^{-\Delta d x^2}$, and $-J_z$ is $\rho_0[\nu d\,x\,\zeta+D\zeta']$, so

$$F=C\int_{-\infty}^{\infty}e^{-\Delta d x^2}\left[\nu d\,x\,\zeta(px)+D\zeta'(px)\right]dx .$$

In the first term write $x\,e^{-\Delta dx^2}=-(2\Delta d)^{-1}\,\frac{d}{dx}e^{-\Delta dx^2}$ and integrate by parts. It becomes $(\nu p/2\Delta)\int e^{-\Delta dx^2}\zeta'(px)\,dx$. The second has the same integral with coefficient $D=\nu\alpha/2\Delta$. Because $p+\alpha=\mu$,

$$F=\frac{C\lambda_+}{2\Delta}\int_{-\infty}^{\infty} e^{-\Delta dx^2}\zeta'(px)\,dx
=\frac{C\lambda_+}{2\Delta}\sqrt{\frac{\mu}{\alpha dN+\mu p^2}} .$$

The denominator simplifies: $\alpha dN+\mu p^2=\alpha d+p^2(\mu+\alpha d)=\alpha d+pd=d\mu$. Thus $F=C\lambda_+/(2\Delta\sqrt d)$.

Near the well, $m_z^2=1-m_x^2-m_y^2$ gives $e=-K_u+K_u[(1+d)m_x^2+m_y^2]$. The population is the Gaussian integral

$$n=Ce^{\Delta}\frac{\pi}{\Delta\sqrt{1+d}} .$$

Divide $F$ by $n$ and multiply by two for the saddles at $\pm y$:

$$k=\frac{\lambda_+}{\pi}\sqrt{\frac{1+d}{d}}\;e^{-\Delta}.$$

**Q.** So the hard axis acts through the growth rate, as one would say.

**A.** Through the growth rate and through the square root. The latter compares the width of the saddle with that of the well, and it also contains $K_h$. Weak damping makes this plain. If $\alpha(1+d)\ll2\sqrt d$, then $\lambda_+\to\omega_0\sqrt d$ and

$$k\to\frac{\omega_0}{\pi}\sqrt{1+d}\;e^{-\Delta}.$$

The $\sqrt d$ has cancelled. What remains is set by the well: without damping, its curvatures $2K_u(1+d)$ and $2K_u$ give the precession frequency $\omega_0\sqrt{1+d}$. The prefactor is two attempts per precession period, one for each saddle.

**Q.** At fixed damping, let $d\to0$. Your rate diverges, although nothing violent happens to a uniaxial magnet.

**A.** The formula has left its range. The thermal width of the saddle along $x$ is $1/\sqrt{2d\Delta}$, which must be small, so we need $d\Delta\gg1$ as well as $\Delta\gg1$. At $d=0$ the two saddles merge into a ring. Then $\mu=\alpha$ and $p=0$, so $\zeta$ depends on $z$ alone and the flux is the same at every angle. The two integrals $\sqrt{\pi/(d\Delta)}$ over $x$ must be replaced by the full angle $2\pi$:

$$k_{\rm ring}=\frac{\alpha\omega_0}{(1+\alpha^2)\pi\sqrt d}\cdot\frac{2\pi}{2\sqrt{\pi/(d\Delta)}}\;e^{-\Delta}
=\frac{\alpha\omega_0}{1+\alpha^2}\sqrt{\frac{\Delta}{\pi}}\;e^{-\Delta}.$$

This is finite.

**Q.** You have made Gaussian approximations at two places. What does the unapproximated equation say?

**A.** Its slowest decay rate can be computed by expanding $\rho$'s evolution operator in spherical harmonics. For two equal wells the population difference decays at $2k$, since each well loses at rate $k$ and gains what the other loses. At $d=4$, $\alpha=1$, the computed rate divided by $2k$ is 0.954 for $\Delta=10$ and 0.978 for $\Delta=20$. The shortfall about halves when the barrier doubles, as a correction of order $1/\Delta$ should. Removing such a term by $2r_{20}-r_{10}$, with the unrounded ratios, gives 1.0025. The same procedure gives 1.0025 at $d=1$, $\alpha=1$, and 1.002 at $d=4$, $\alpha=0.5$. For the ring formula it gives 1.006.

**Q.** The weak-damping rate stays finite as $\alpha\to0$. But without damping there is no noise, and a moment below the barrier can never escape.

**A.** That is the lower limit of the theory in damping. Langer's solution assumes that the well is in equilibrium right up to the saddle. The moments that leave must be replaced, by exchange of energy with the bath, during one pass along the well's edge.

The edge is the contour $e=0$, or $m_z=\pm\sqrt d\,m_x$: pieces of great circles joining the saddles. On one arc,

$$\mathbf m=\frac{(\cos\varphi,\ \sqrt{1+d}\,\sin\varphi,\ \sqrt d\cos\varphi)}{\sqrt{1+d}},\qquad |\varphi|<\frac{\pi}{2},$$

and $|\nabla e|=2K_u\sqrt{d^2m_x^2+m_z^2}=2K_u\sqrt d\cos\varphi$. This gradient is already tangential, because $\mathbf m\cdot\nabla e=2e=0$. The equation of motion gives an energy loss rate $\alpha gV|\nabla e|^2$. For small $\alpha$ the speed is $g|\nabla e|$, so the loss over the arc is $\alpha V\int|\nabla e|\,d\varphi=4\alpha\sqrt d\,K_uV$. In units of $k_BT$,

$$\delta=4\alpha\sqrt d\,\Delta .$$

The condition for Langer's formula is $\delta\gg1$. This is what "intermediate to high damping" means here: $\alpha$ itself may be small if the barrier is high. A stronger hard axis helps to meet the condition.

**Q.** How wrong is the formula when $\delta$ is only moderately large?

**A.** Diffusion adds energy variance at the rate $2DV^2|\nabla e|^2$, which is $2k_BT$ times the loss rate. As long as $\delta\ll\Delta$, the path stays close to the edge. In one arc the energy, in units of $k_BT$, then changes by a random amount with mean $-\delta$ and variance $2\delta$, taken as Gaussian with density $P$. Let $f(\varepsilon)$ be the rate of arrivals at a saddle with energy $\varepsilon$ above it, for a population difference between the wells. A moment with $\varepsilon<0$ stays; one with $\varepsilon>0$ crosses to the well where $f$ has the opposite sign. So

$$f(\varepsilon)=\int P(\varepsilon-\varepsilon')\,s(\varepsilon')f(\varepsilon')\,d\varepsilon',\qquad s=\begin{cases}+1,&\varepsilon'<0\\-1,&\varepsilon'>0\end{cases}$$

with $f\to e^{-\varepsilon}$ deep in the well. Full equilibrium would give $\int_0^\infty e^{-\varepsilon}d\varepsilon=1$, so the rate is multiplied by $A=\int_0^\infty f\,d\varepsilon$. Multiplying Langer's rate by $A$ is an estimate for small $\alpha$.

For $\Delta=16$, $d=2$, $\alpha=0.0225$, the loss is $\delta=2.04$ and $A=0.50$. The decay rate from the full operator is 0.48 of Langer's value. Langer's formula is thus about twice too high there, and the factor $A$ accounts for this to about 4% of the rate.

**Q.** Give me a layer an engineer would recognize.

**A.** Take an in-plane magnetized free layer with rough CoFeB-like values: $M_s=1.0$ MA/m, $\alpha=0.02$, 300 K, and an ellipsoid of 100 × 40 × 3 nm, volume 6283 nm³. The shape energy per volume is $\tfrac12\mu_0M_s^2\sum_iN_im_i^2$, with demagnetizing factors 0.9198 (normal, $x$), 0.0638 (short, $y$) and 0.0164 (long, $z$). Eliminating $m_y^2=1-m_x^2-m_z^2$,

$$K_u=\tfrac12\mu_0M_s^2(0.0638-0.0164)=29.8\ \text{kJ/m}^3,$$
$$K_h=\tfrac12\mu_0M_s^2(0.9198-0.0638)=538\ \text{kJ/m}^3 .$$

Hence $d=18.1$, $\omega_0=10.5$ rad/ns, and the barrier is 1.17 eV, or $\Delta=45.2$. The ellipsoid is chosen because its demagnetizing field is uniform. A patterned layer is a flat elliptical disc, and the numbers do not carry over: a uniformly magnetized disc of 100 × 40 × 3 nm has $d\approx10$ and $\Delta\approx105$, and one 2 nm thick, with the same volume as the ellipsoid, has $d\approx15$ and $\Delta\approx52$.

Now add an interface that favours the film normal by 0.5 mJ/m². The projected area over the volume of an ellipsoid is $3/(4c)$, with $c=1.5$ nm the short semi-axis, so $K_h$ falls by 250 kJ/m³ to 288 kJ/m³, and $d=9.66$. I hold $K_u$, $V$, $T$ and $\alpha$ fixed. This assumes that the interface axis points along $x$ everywhere, as on a flat face. If it followed the local normal of the curved face instead, the same interface would also lower $K_u$ by about 11%, or $5\,k_BT$ of barrier, which would overwhelm the effect tabulated here.

| | bare | with interface |
|---|---|---|
| barrier ($k_BT$) | 45.2 | 45.2 |
| $\lambda_+$ (1/ns) | 42.8 | 31.7 |
| $\sqrt{(1+d)/d}$ | 1.027 | 1.050 |
| prefactor (1/ns) | 14.0 | 10.6 |
| lifetime $1/k$ (years) | 95 | 125 |

The prefactor of the bare layer is $42.8\times1.027/\pi=14.0$ per ns. The interface multiplies the growth rate by 0.7406 and the curvature factor by 1.0225, so the prefactor changes by $0.7406\times1.0225=0.757$ and the lifetime by 1.32. At these large $d$ the growth rate does carry most of the change.

**Q.** Is this layer inside the range of the formula?

**A.** Yes, provided it turns as one rigid moment. The smaller $d\Delta$ is 437. The loss per arc is $\delta=15.4$ for the bare layer and 11.2 with the interface, and the estimated factors $A$ are 0.99 and 0.96. These factors use the loss along the edge itself, which requires $\delta\ll\Delta$. Here $\delta$ is about a third and a quarter of $\Delta$, so the path drops away from the edge and loses somewhat less. Incomplete equilibrium should therefore lower the rates by a few per cent, but the estimate is no sharper than that. The two factors differ, so they do not cancel in the ratio of lifetimes: taken at face value they raise it from 1.32 to about 1.35.

**Q.** Then should I trust 125 years on a real chip?

**A.** No. The ratio of the two lifetimes is firmer than either lifetime, because an error in the common barrier cancels in it. Take the layer with the interface. A stray field $B$ along the easy axis, against the moment, adds $2hm_z$ to $e/K_u$, with $h=BM_s/2K_u$. The hard-axis term is still lowest at $m_x=0$, so the saddle is the maximum of $-m_z^2+2hm_z$. It lies at $m_z=h$ with value $h^2$, while the well has $-1+2h$. The barrier is $K_uV(1-h)^2$. For 1 mT, against an anisotropy field of 59.6 mT, it falls to $43.7\,k_BT$, and the Boltzmann factor rises 4.5 times. That outweighs the whole effect of the interface.

Temperature is harsher. At 358 K with the same $K_u$, the barrier is $37.9\,k_BT$ and the lifetime 0.083 years, about a month. The shape anisotropy scales as $M_s^2$, so any loss of $M_s$ on warming lowers the barrier again. A loss of 1% removes the fraction $1-0.99^2=0.0199$ of it. At 358 K this is $0.75\,k_BT$, which raises the Boltzmann factor by a further 2.1 times; at 300 K the same loss would raise it 2.5 times. A layer meant to hold data for years when warm needs a higher barrier than this one.

Real layers of this length also need not turn rigidly. A domain wall costs $\int(A_{\rm ex}\theta'^2+K_u\sin^2\theta)\,dz$ per area, where $A_{\rm ex}$ is the exchange stiffness and $\theta$ the angle from the easy axis. At the minimum the two terms are equal, which gives $2\sqrt{A_{\rm ex}K_u}\int_0^\pi\sin\theta\,d\theta=4\sqrt{A_{\rm ex}K_u}$. With a rough $A_{\rm ex}=15$ pJ/m and the middle cross-section, this gives $61\,k_BT$, or 1.35 times the rigid barrier. But the formula is for a full wall in an unbounded bar. Here the wall width, about $\pi\sqrt{A_{\rm ex}/K_u}=70$ nm, is close to the length of the layer, which also narrows toward its ends, so a partial wall can cost less. Moreover, $K_u$ comes from the shape of a uniformly magnetized body and does not hold locally inside a wall. The estimate shows only that the two energies are comparable. Which path is lower must be found by a micromagnetic calculation. Quantum effects are remote: $\hbar\lambda_+/2\pi k_B$ is 0.04 K.

**Q.** So would you weaken the hard axis to gain retention?

**A.** If $K_u$, volume, temperature and damping stay fixed and the three conditions hold, this model gives a longer lifetime for the weaker hard axis in the case computed, by about a third. This depends on weak damping. For the same two values of $d$ the formula gives a lifetime ratio of 1.14 at $\alpha=0.3$, 1.01 at $\alpha=1$ and 0.98 at $\alpha=3$: the growth rate always rises with $d$, but the prefactor need not. The same gain needs only $\ln1.32\approx0.28$ more in $\Delta$, or 0.6% of the barrier. If a change of interface shifts $K_u$ by even that much, the shift matters as much as the prefactor. The numerical output lists the values behind these comparisons.

## Values computed for the example and the checks

```
Growth rate, largest relative error of formula: 9.0e-09
Basis test, Delta=20, d=4, alpha=1, ratio at l_max 70, 90, 110: 0.9610, 0.9783, 0.9783
Ratio Fokker-Planck/(2 x Langer rate), Delta = 10, 20, extrapolated:
  alpha=1.0, d=1: 0.9583, 0.9804, 1.0025
  alpha=1.0, d=4: 0.9541, 0.9783, 1.0025
  alpha=0.5, d=4: 0.9611, 0.9816, 1.0021
  ring formula, d=0: 0.8896, 0.9478, 1.0061
Weak-damping case: Delta=16, d=2, alpha=0.0225
  loss per arc: 2.04 kT
  Fokker-Planck/(2 x Langer): 0.4790; predicted factor: 0.5005
  shift of ratio, l_max 80 to 100: -2.0e-03
Layer: 100 x 40 x 3 nm, Ms=1.0 MA/m, alpha=0.02, T=300 K
Volume: 6283 nm^3
Demagnetizing factors normal, short, long: 0.9198, 0.0638, 0.0164
Ku: 29.78 kJ/m^3; anisotropy field 2Ku/Ms: 59.6 mT
w0: 10.489 rad/ns
Barrier: 1.1681 eV = 45.18 kT
Interface anisotropy: 0.5 mJ/m^2, lowers Kh by 250 kJ/m^3
[bare] Kh: 537.8 kJ/m^3, d: 18.057, Kh*V: 816 kT
[bare] growth rate: 42.81 /ns; curvature factor: 1.0273
[bare] prefactor: 14.000 /ns; weak-damping limit: 14.576 /ns
[bare] mean lifetime: 2.995e+09 s = 95 years
[bare] loss per arc: 15.36 kT; equilibrium factor: 0.9888
[interface] Kh: 287.8 kJ/m^3, d: 9.663, Kh*V: 437 kT
[interface] growth rate: 31.70 /ns; curvature factor: 1.0505
[interface] prefactor: 10.601 /ns; weak-damping limit: 10.903 /ns
[interface] mean lifetime: 3.956e+09 s = 125 years
[interface] loss per arc: 11.24 kT; equilibrium factor: 0.9649
Interface/bare: growth 0.7406, curvature factor 1.0225, prefactor 0.7573, lifetime 1.3206
Stray field 1 mT against the spin: barrier 43.68 kT, Boltzmann factor x 4.50
At 358 K, same Ku: barrier 37.86 kT, lifetime 0.083 years
1% lower Ms: Boltzmann factor x 2.46
Domain wall at mid-section (exchange 15 pJ/m): 60.8 kT, 1.346 x barrier
Quantum scale hbar*growth/(2 pi kB): 0.0385 K
```
